# Line tension and source perimeter from the spacing of a growth spiral: test program

```python
# RESULT UNDER TEST
# A single-arm growth spiral turns around an inert circular source of perimeter P.
# Step law: v = v0*(1 - r_c*curvature), r_c = tension*s/dmu; step normal to the rim.
# Far spacing = r_c*F(rho), rho = P/r_c.  The tangent of spacing against 1/dmu has
#   slope = A*tension*s, A = F - rho*F';   intercept = B*P, B = F'.
# The common rule A = 19, B = 1 is compared with this.
# Symbols: s = area per formula unit in the layer, dmu = driving force,
# omega = turning rate, psi = r*d(angle)/dr, lengths in r_c and speeds in v0
# inside the solvers; g = 1/omega, so spacing/r_c = 2*pi*g.
import numpy as np
from math import sqrt, log, exp, pi, tan, asin
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import ai_zeros
from scipy.linalg import solve_banded


def profile_rhs(omega, drive=0.0):
    """Slope equation; drive = dmu/kT selects exponential kinetics if nonzero."""
    def rhs(r, y):
        p = y[0]
        q = 1 + p * p
        speed = omega * r / sqrt(q)
        if drive == 0:
            kappa = 1 - speed
        else:
            kappa = log(exp(drive) - (exp(drive) - 1) * speed) / drive
        return [q**1.5 * kappa - q * p / r]
    return rhs


def rim_radius(omega, tan_contact=0.0, drive=0.0):
    """Integrate inward; return the radius where psi equals its rim value."""
    start = 3 / omega + 15

    def hit(r, y):
        return y[0] - tan_contact

    def lost(r, y):
        return y[0] - 60
    hit.terminal = lost.terminal = True
    sol = solve_ivp(profile_rhs(omega, drive), (start, 1e-3), [omega * start],
                    method="LSODA", rtol=1e-8, atol=1e-10, events=(hit, lost))
    return sol.t_events[0][0] if len(sol.t_events[0]) else 0.0


def inverse_rate(radius, tan_contact=0.0, drive=0.0):
    return brentq(lambda g: rim_radius(1 / g, tan_contact, drive) - radius,
                  max(2.95, 0.9 * radius), radius + 3 * radius**(1 / 3) + 6,
                  xtol=1e-8)


def point_source_rate():
    """Outward shooting from a regular centre, bisecting on the runaway side."""
    def high(r, y):
        return y[0] - 60

    def low(r, y):
        return y[0] + 0.5
    high.terminal = low.terminal = True
    lower, upper = 0.2, 0.5
    r0 = 1e-3
    for _ in range(34):
        mid = (lower + upper) / 2
        sol = solve_ivp(profile_rhs(mid), (r0, 60), [r0 / 2 - mid * r0**2 / 3],
                        method="LSODA", rtol=1e-9, atol=1e-11,
                        events=(high, low))
        if len(sol.t_events[0]):
            lower = mid
        else:
            upper = mid
    return (lower + upper) / 2


def simulated_spacing(radius, dr=0.05, aniso=0.0, t_end=110.0):
    """Move an initially straight step in time; spacing = v0 * time of last turn."""
    r = radius + dr * np.arange(int(round(8 / dr)) + 1)

    def rhs(t, x):
        left = np.concatenate((x[1:2], x[:-1]))
        right = np.concatenate((x[1:], [2 * x[-1] - x[-2]]))
        slope = (right - left) / (2 * dr)
        bend = (right - 2 * x + left) / dr**2
        psi = -r * slope
        dpsi = -slope - r * bend
        q = 1 + psi**2
        stiff = 1.0
        if aniso:
            stiff = 1 - 35 * aniso * np.cos(6 * (x - np.arctan(psi) + pi / 2))
        return (np.sqrt(q) - stiff * (dpsi / q + psi / r)) / r
    times = np.linspace(0, t_end, 2201)
    sol = solve_ivp(rhs, (0, t_end), np.zeros(len(r)), method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-8, lband=1, uband=1)
    assert sol.success
    angle = sol.y[0]
    assert angle[-1] > 2 * pi
    return t_end - np.interp(angle[-1] - 2 * pi, angle, times)


# Curvature in polar form against a Cartesian finite-difference curve
def curve(r):
    return r * np.exp(0.3j * r**2)


r_test, h = 1.7, 1e-4
d1 = (curve(r_test + h) - curve(r_test - h)) / (2 * h)
d2 = (curve(r_test + h) - 2 * curve(r_test) + curve(r_test - h)) / h**2
kappa_cartesian = (np.conj(d1) * d2).imag / abs(d1)**3
psi_t, dpsi_t = 0.6 * r_test**2, 1.2 * r_test
kappa_polar = dpsi_t / (1 + psi_t**2)**1.5 + psi_t / r_test / sqrt(1 + psi_t**2)
assert abs(kappa_cartesian - kappa_polar) < 1e-5

# Far field: a wrong start must relax onto the predicted Archimedean form
w = 0.2
far = solve_ivp(profile_rhs(w), (80, 60), [1.3 * w * 80], method="LSODA",
                rtol=1e-9, atol=1e-10).y[0, -1]
assert abs(far - (w * 60 + w - 1 / (2 * w * 60))) < 0.01

# Point source and small-source law
omega_point = point_source_rate()
g_point = 1 / omega_point
F0 = 2 * pi * g_point
excess = [inverse_rate(R) - g_point for R in (0.1, 0.2)]
small_ratio = excess[1] / excess[0]
assert 3.0 < small_ratio < 5.0

# Large-source law
airy_coeff = 2**(1 / 3) * abs(ai_zeros(1)[1][0])
large = [(inverse_rate(R) / R - 1) * R**(2 / 3) for R in (300.0, 3000.0)]
assert abs(large[1] / airy_coeff - 1) < 0.01
assert abs(large[1] - airy_coeff) < abs(large[0] - airy_coeff)

# Curve F(rho), with each turning rate giving its own source radius
g_nodes = g_point + 9.5 * np.linspace(0.03, 1, 45)**2
rho_nodes = np.array([2 * pi * rim_radius(1 / g) for g in g_nodes])
assert np.all(np.diff(rho_nodes) > 0)
F = CubicSpline(np.append(0, rho_nodes), 2 * pi * np.append(g_point, g_nodes))


def B(rho):
    return F(rho, 1)


def A(rho):
    return F(rho) - rho * F(rho, 1)


def fraction(rho):
    return rho * B(rho) / F(rho)


assert np.all(np.diff(fraction(np.linspace(2, 50, 97))) > 0)

# Worked example: eV and nm
tension, area, height, perimeter, temperature = 1.0, 0.044, 0.52, 80.0, 1300.0
inverse_drive = np.array([70.0, 85.0, 100.0, 115.0, 130.0])
x_mid = inverse_drive[2]
source_radius = perimeter / (2 * pi)
r_c = tension * area * inverse_drive
reduced = np.array([simulated_spacing(source_radius / rc) for rc in r_c])
spacing = reduced * r_c
predicted = r_c * F(perimeter / r_c)
mismatch = np.max(np.abs(spacing / predicted - 1))
assert mismatch < 0.003
coarse = simulated_spacing(source_radius / r_c[2], dr=0.1)
mesh_shift = coarse / reduced[2] - 1
assert abs(mesh_shift) < 0.01

line_slope, line_intercept = np.polyfit(inverse_drive, spacing, 1)
line_residual = np.max(np.abs(spacing - line_slope * inverse_drive
                              - line_intercept))
tension_usual = line_slope / (F0 * area)
_, slope, mid_spacing = np.polyfit(inverse_drive - x_mid, spacing, 2)
intercept = mid_spacing - slope * x_mid


def read_tangent(m, middle):
    icpt = middle - m * x_mid
    rho = brentq(lambda z: fraction(z) - icpt / middle, 2, 50)
    return rho, m / (A(rho) * area), icpt / B(rho)


rho_read, tension_read, perimeter_read = read_tangent(slope, mid_spacing)
assert abs(tension_read / tension - 1) < 0.05
assert abs(perimeter_read / perimeter - 1) < 0.05
assert abs(tension_read - tension) < abs(tension_usual - tension)
assert abs(perimeter_read - perimeter) < abs(line_intercept - perimeter)
_, tension_shifted, perimeter_shifted = read_tangent(1.01 * slope, mid_spacing)

# Neglected effects at the middle driving force; the run with anisotropic tension
# keeps the step normal to the rim, so it leaves out the torque term there
kT = const.k * temperature / const.e
drive_mid = 1 / (x_mid * kT)
R_mid = source_radius / r_c[2]
g_mid = inverse_rate(R_mid)
kinetic_shift = inverse_rate(R_mid, drive=drive_mid) / g_mid - 1
wall = 0.2  # extra wall energy on the raised side, in units of the tension
costly = inverse_rate(R_mid, tan_contact=tan(asin(-wall))) / g_mid - 1
cheap = inverse_rate(R_mid, tan_contact=tan(asin(wall))) / g_mid - 1
assert costly > 0 > cheap
eps = 0.01


def gamma_angle(a):
    return 1 + eps * np.cos(6 * a)


stiffness = gamma_angle(0.3) + (gamma_angle(0.301) - 2 * gamma_angle(0.3)
                                + gamma_angle(0.299)) / 1e-6
assert abs(stiffness - (1 - 35 * eps * np.cos(1.8))) < 1e-4
aniso_shift = simulated_spacing(R_mid, aniso=eps) / reduced[2] - 1


def train_speed(width, diffusion_length, n=2000):
    """Speed of a step in a straight train relative to an isolated step."""
    dx = width / n
    k = (diffusion_length / dx)**2
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = bands[2, :-1] = -k
    bands[1] = 1 + 2 * k
    u = solve_banded((1, 1), bands, np.ones(n - 1))
    return (width - dx * u.sum()) / (2 * diffusion_length)


overlap = {}
for xs in (20.0, 50.0):
    overlap[xs] = np.tanh(mid_spacing / (2 * xs))
    # end-point cells carry u = 0, so the trapezoid sum is dx*sum(u)
    assert abs(train_speed(mid_spacing, xs) - overlap[xs]) < 1e-3
modulus = 100e9
modulus_eV = modulus / const.e * 1e-27
strain_energy = (modulus_eV * height**2 / (8 * pi**2 * source_radius**2)
                 * area * height)

print(f"point source: omega r_c/v0 = {omega_point:.5f}, spacing/r_c = {F0:.3f}")
print(f"small source: excess ratio on doubling R = {small_ratio:.3f}")
print(f"large source: Airy coefficient = {airy_coeff:.4f}")
print(f"  from solver at R/r_c = 300: {large[0]:.4f}, 3000: {large[1]:.4f}")
print("rho = P/r_c,  F,  A,  B,  intercept fraction (no units)")
for rho in (2, 5, 10, 15, 20, 30, 50):
    print(f"  {rho:3d} {F(rho):8.3f} {A(rho):8.3f} {B(rho):7.4f}"
          f" {fraction(rho):7.4f}")
print(f"input tension = {tension:.3f} eV/nm, area s = {area:.3f} nm^2")
print(f"input perimeter = {perimeter:.1f} nm, radius = {source_radius:.2f} nm")
print(f"step height = {height:.2f} nm, temperature = {temperature:.0f} K")
print("1/dmu (1/eV), dmu (meV), r_c (nm), simulated, eigenvalue spacing (nm)")
for x, rc, lam, pred in zip(inverse_drive, r_c, spacing, predicted):
    print(f"  {x:5.0f} {1000/x:7.2f} {rc:6.2f} {lam:8.2f} {pred:8.2f}")
print(f"largest simulation/eigenvalue mismatch = {100*mismatch:.3f} %")
print(f"spacing shift, mesh 0.10 against 0.05 r_c = {100*mesh_shift:.3f} %")
print(f"straight line: slope = {line_slope:.4f} nm eV")
print(f"straight line: intercept = {line_intercept:.2f} nm")
print(f"straight line: largest residual = {line_residual:.3f} nm")
print(f"usual rule: tension = {tension_usual:.3f} eV/nm")
print(f"usual rule: perimeter = {line_intercept:.2f} nm")
print(f"tangent at middle: spacing = {mid_spacing:.2f} nm")
print(f"tangent: slope = {slope:.4f} nm eV, intercept = {intercept:.2f} nm")
print(f"tangent: intercept fraction = {intercept/mid_spacing:.4f}")
print(f"corrected: rho = {rho_read:.2f} (input {perimeter/r_c[2]:.2f})")
print(f"corrected: A = {A(rho_read):.3f}, B = {B(rho_read):.4f}")
print(f"corrected tension = {tension_read:.3f} eV/nm"
      f" = {tension_read*const.e*1e9*1e12:.1f} pJ/m")
print(f"corrected perimeter = {perimeter_read:.2f} nm")
print(f"slope +1 %: tension {100*(tension_shifted/tension_read-1):+.2f} %,"
      f" perimeter {100*(perimeter_shifted/perimeter_read-1):+.2f} %")
print(f"kT = {1000*kT:.1f} meV, middle dmu/kT = {drive_mid:.4f}")
print(f"exponential kinetics: spacing shift = {100*kinetic_shift:+.2f} %")
print(f"wall energy +{wall:.1f} tension: spacing shift = {100*costly:+.2f} %")
print(f"wall energy -{wall:.1f} tension: spacing shift = {100*cheap:+.2f} %")
print(f"sixfold tension amplitude {100*eps:.0f} %: stiffness +-{3500*eps:.0f} %,"
      f" spacing shift {100*aniso_shift:+.2f} %")
for xs, factor in overlap.items():
    print(f"diffusion length {xs:.0f} nm: train speed factor = {factor:.3f}")
print(f"elastic energy at rim = {1000*strain_energy:.3f} meV per formula unit")
print(f"  for modulus {modulus/1e9:.0f} GPa; share of middle dmu ="
      f" {100*strain_energy*x_mid:.2f} %")
print("success")
```

Output:

```
point source: omega r_c/v0 = 0.33096, spacing/r_c = 18.985
small source: excess ratio on doubling R = 3.879
large source: Airy coefficient = 1.2836
  from solver at R/r_c = 300: 1.3058, 3000: 1.2883
rho = P/r_c,  F,  A,  B,  intercept fraction (no units)
    2   19.466   18.561  0.4527  0.0465
    5   21.457   17.348  0.8217  0.1915
   10   26.185   15.953  1.0232  0.3908
   15   31.459   15.325  1.0756  0.5128
   20   36.882   15.074  1.0904  0.5913
   30   47.810   15.039  1.0924  0.6854
   50   69.538   15.536  1.0800  0.7766
input tension = 1.000 eV/nm, area s = 0.044 nm^2
input perimeter = 80.0 nm, radius = 12.73 nm
step height = 0.52 nm, temperature = 1300 K
1/dmu (1/eV), dmu (meV), r_c (nm), simulated, eigenvalue spacing (nm)
     70   14.29   3.08   133.69   133.70
     85   11.76   3.74   143.60   143.61
    100   10.00   4.40   153.56   153.57
    115    8.70   5.06   163.59   163.60
    130    7.69   5.72   173.71   173.72
largest simulation/eigenvalue mismatch = 0.010 %
spacing shift, mesh 0.10 against 0.05 r_c = -0.019 %
straight line: slope = 0.6667 nm eV
straight line: intercept = 86.96 nm
straight line: largest residual = 0.075 nm
usual rule: tension = 0.798 eV/nm
usual rule: perimeter = 86.96 nm
tangent at middle: spacing = 153.56 nm
tangent: slope = 0.6667 nm eV, intercept = 86.89 nm
tangent: intercept fraction = 0.5658
corrected: rho = 18.15 (input 18.18)
corrected: A = 15.138, B = 1.0870
corrected tension = 1.001 eV/nm = 160.4 pJ/m
corrected perimeter = 79.94 nm
slope +1 %: tension +0.92 %, perimeter -0.70 %
kT = 112.0 meV, middle dmu/kT = 0.0893
exponential kinetics: spacing shift = -1.29 %
wall energy +0.2 tension: spacing shift = +7.57 %
wall energy -0.2 tension: spacing shift = -8.89 %
sixfold tension amplitude 1 %: stiffness +-35 %, spacing shift -0.14 %
diffusion length 20 nm: train speed factor = 0.999
diffusion length 50 nm: train speed factor = 0.911
elastic energy at rim = 0.302 meV per formula unit
  for modulus 100 GPa; share of middle dmu = 3.02 %
success
```
